# Threshold of space-charge-limited secondary emission at a floating wall: a numerical check

```python
"""
Result under test: at a floating wall emitting cold secondary electrons, the
wall electric field first vanishes at the yield
    gamma_c = 1 - A*sqrt(m/M) + O(m/M),   A about 8.3,
for Boltzmann primaries and cold ions at the marginal Bohm energy.

Symbols (scaled): psi = -potential/T, zero at the sheath edge, 'wall' at the wall;
eps = ion edge energy/T; densities in units of the edge ion density;
lengths in Debye lengths; electron fluxes in units of density*sqrt(T/m);
mass = M/m; gamma = secondary flux/primary flux; s = edge secondary density;
N = primary density factor; tau = secondary temperature/T.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve
from scipy.special import erf, erfcx

NODES, WEIGHTS = np.polynomial.legendre.leggauss(80)


# ---------- derived closed formulas ----------
def closed_edge(wall, gamma):
    a = gamma * np.exp(-wall) / np.sqrt(4 * np.pi * wall)
    s = a / (1 + a)
    eps = 0.5 / (1 - s * (1 + 0.5 / wall))
    return a, s, eps


def closed_half_field2(wall, gamma):
    a, s, eps = closed_edge(wall, gamma)
    ions = 2 * eps * (np.sqrt(1 + wall / eps) - 1)
    return ions - (1 - s) * (1 - np.exp(-wall)) - 2 * s * wall


def closed_current(wall, gamma, mass):
    a, s, eps = closed_edge(wall, gamma)
    return 1 - gamma - np.sqrt(4 * np.pi * eps / mass) * np.exp(wall) * (1 + a)


def closed_critical(mass):
    def equations(z):
        return [closed_half_field2(z[0], z[1]), closed_current(z[0], z[1], mass)]
    z, info, flag, message = fsolve(equations, [1.02, 1 - 8 / np.sqrt(mass)],
                                    xtol=1e-12, full_output=True)
    assert flag == 1, message
    return z


def floating_wall(gamma, mass):
    return brentq(lambda w: closed_current(w, gamma, mass), 0.7, 10, xtol=1e-13)


# ---------- numerical road: densities, edge slope, quadrature ----------
def boltzmann(psi, wall):
    return np.exp(-psi)


def absorbed(psi, wall):
    """Maxwellian without the electrons that the wall has absorbed."""
    return np.exp(-psi) * (1 + erf(np.sqrt(wall - psi))) / 2


def cold(u):
    """Density per unit flux after a fall through u from rest."""
    return 1 / np.sqrt(2 * u)


def warm(tau):
    """The same for emission as a half-Maxwellian of temperature tau."""
    return lambda u: np.sqrt(np.pi / (2 * tau)) * erfcx(np.sqrt(u / tau))


class Sheath:
    def __init__(self, wall, gamma, primary=boltzmann, secondary=cold):
        self.wall = wall
        self.flux1 = np.exp(-wall) / np.sqrt(2 * np.pi)
        self.N = 1 / (primary(0.0, wall) + gamma * self.flux1 * secondary(wall))
        strength = gamma * self.N * self.flux1
        self.electrons = lambda psi: (self.N * primary(psi, wall)
                                      + strength * secondary(wall - psi))
        h = 1e-4
        slope = (self.electrons(h) - self.electrons(-h)) / (2 * h)
        self.eps = -0.5 / slope

    def charge(self, psi):
        return 1 / np.sqrt(1 + psi / self.eps) - self.electrons(psi)

    def half_field2(self, psi):
        low, high = np.sqrt(max(self.wall - psi, 0.0)), np.sqrt(self.wall)
        w = 0.5 * (high + low) + 0.5 * (high - low) * NODES
        values = self.charge(self.wall - w**2) * 2 * w
        return 0.5 * (high - low) * np.dot(WEIGHTS, values)

    def deficit(self):
        """(1 - gamma)*sqrt(mass) demanded by zero net current."""
        return np.sqrt(2 * self.eps) / (self.N * self.flux1)

    def interior_positive(self):
        return all(self.half_field2(f * self.wall) > 0
                   for f in np.linspace(0.1, 0.99, 30))


def numerical_critical(mass, primary=boltzmann, secondary=cold):
    gamma = 1.0
    for _ in range(60):
        def wall_value(w):
            return Sheath(w, gamma, primary, secondary).half_field2(w)
        high = 3.0
        while wall_value(high - 0.05) > 0:
            high -= 0.05
            assert high > 0.3, "no zero of the wall field found"
        wall = brentq(wall_value, high - 0.05, high, xtol=1e-13)
        state = Sheath(wall, gamma, primary, secondary)
        new = 1 - state.deficit() / np.sqrt(mass)
        if abs(new - gamma) < 1e-14:
            break
        gamma = new
    assert abs(new - gamma) < 1e-11
    return state, new


# ---------- tests of the ingredients by velocity integrals ----------
def maxwell(v):
    return np.exp(-v**2 / 2) / np.sqrt(2 * np.pi)


one_way = quad(lambda v: v * maxwell(v), 0, 12)[0]
assert abs(one_way - 1 / np.sqrt(2 * np.pi)) < 1e-9
energy_per_electron = quad(lambda v: v * (v**2 / 2 + 1) * maxwell(v), 0, 12)[0] / one_way
assert abs(energy_per_electron - 2) < 1e-8
for psi, wall in [(0.0, 0.9), (0.4, 1.3)]:
    cut = np.sqrt(2 * (wall - psi))
    direct = np.exp(-psi) * quad(maxwell, -cut, 12)[0]
    assert abs(direct - absorbed(psi, wall)) < 1e-8
for tau, u in [(0.1, 0.5), (0.3, 1.2)]:
    direct = quad(lambda v: v / tau * np.exp(-v**2 / (2 * tau))
                  / np.sqrt(v**2 + 2 * u), 0, 12 * np.sqrt(tau))[0]
    assert abs(direct - warm(tau)(u)) < 1e-7

# ---------- heavy-ion limit and the coefficient A ----------
wall_lim = brentq(lambda w: closed_half_field2(w, 1.0), 0.8, 2, xtol=1e-14)
a_lim, s_lim, eps_lim = closed_edge(wall_lim, 1.0)
A = np.sqrt(4 * np.pi * eps_lim) * np.exp(wall_lim) * (1 + a_lim)
limit_state, limit_gamma = numerical_critical(np.inf)
assert abs(limit_state.wall - wall_lim) < 1e-6
assert abs(limit_state.eps - eps_lim) < 1e-6
assert abs(limit_state.deficit() - A) < 1e-5
assert abs(A - 8.3) < 0.05

# mass law: the departure from A must itself shrink as 1/sqrt(mass)
departures = []
for mass in (1e6, 1e8):
    state, gamma = numerical_critical(mass)
    departures.append((1 - gamma) * np.sqrt(mass) - A)
assert abs(departures[1]) < 0.02
assert 8 < departures[0] / departures[1] < 12

# cold limit approached from warm secondaries
gap = [abs(numerical_critical(np.inf, boltzmann, warm(t))[0].deficit() - A)
       for t in (1e-4, 1e-6)]
assert gap[1] < 0.02 and gap[1] < gap[0]

# ---------- example: rough values of a closed-drift ion source ----------
T_eV, density, ion_u = 20.0, 1e17, 40.0
pressure_mTorr, gas_K, sigma = 1.0, 300.0, 1e-18
secondary_eV, ion_yield, field_T = 2.0, 0.1, 0.02
e = const.e
M_kg = ion_u * const.atomic_mass
mass = M_kg / const.m_e
debye_mm = 1e3 * np.sqrt(const.epsilon_0 * T_eV / (density * e))

wall_c, gamma_c = closed_critical(mass)
a_c, s_c, eps_c = closed_edge(wall_c, gamma_c)
state_c, gamma_num = numerical_critical(mass)
assert abs(gamma_num - gamma_c) < 1e-7
assert abs(state_c.wall - wall_c) < 1e-6
assert state_c.interior_positive()

# the field falls steadily along the floating branch and vanishes first at gamma_c
last = np.inf
for gamma in np.linspace(0, gamma_c - 1e-4, 50):
    w = floating_wall(gamma, mass)
    sheath = Sheath(w, gamma)
    value = sheath.half_field2(w)
    assert abs(value - closed_half_field2(w, gamma)) < 1e-6
    assert 0 < value < last and sheath.interior_positive()
    last = value
above = gamma_c + 0.001
w_above = floating_wall(above, mass)
assert Sheath(w_above, above).half_field2(w_above) < 0

# Poisson's equation integrated in space from the edge side to the wall
curvature = 0.75 / eps_c**2 - (1 - s_c) - 0.75 * s_c / wall_c**2
assert curvature > 0
psi_start, u_stop, psi_mark = 0.01, 1e-4, 0.05


def poisson(x, y):
    u = max(wall_c - y[0], 1e-6)
    rho = (1 / np.sqrt(1 + y[0] / eps_c) - (1 - s_c) * np.exp(-y[0])
           - s_c * np.sqrt(wall_c / u))
    return [y[1], rho]


def near_wall(x, y):
    return y[0] - (wall_c - u_stop)


def mark(x, y):
    return y[0] - psi_mark


near_wall.terminal = True
track = solve_ivp(poisson, [0, 200], [psi_start, np.sqrt(curvature * psi_start**3 / 3)],
                  events=[near_wall, mark], rtol=1e-9, atol=1e-12)
assert len(track.t_events[0]) == 1 and len(track.t_events[1]) == 1
slope2 = track.y_events[0][0][1]**2
background = 1 / np.sqrt(1 + wall_c / eps_c) - (1 - s_c) * np.exp(-wall_c)
wall_slope2 = slope2 - 4 * s_c * np.sqrt(wall_c * u_stop) + 2 * background * u_stop
assert abs(wall_slope2) < 3e-5
width_mm = (track.t_events[0][0] - track.t_events[1][0]) * debye_mm


def wall_loads(wall, eps, gamma):
    ion_flux = density * np.sqrt(2 * eps * T_eV * e / M_kg)
    primary_flux = ion_flux / (1 - gamma)
    electron_heat = primary_flux * energy_per_electron * T_eV * e * 1e-4
    ion_heat = ion_flux * (eps + wall) * T_eV * e * 1e-4
    return electron_heat, ion_heat


wall_0 = floating_wall(0.0, mass)
assert abs(wall_0 - 0.5 * np.log(mass / (2 * np.pi))) < 1e-9
heat_c, heat_0 = wall_loads(wall_c, eps_c, gamma_c), wall_loads(wall_0, 0.5, 0.0)

# effects left out of the model
cut_state, cut_gamma = numerical_critical(mass, absorbed, cold)
cut_limit = numerical_critical(np.inf, absorbed, cold)[0]
warm_law = warm(secondary_eV / T_eV)
warm_state, warm_gamma = numerical_critical(mass, boltzmann, warm_law)
warm_limit = numerical_critical(np.inf, boltzmann, warm_law)[0]
assert cut_state.interior_positive() and warm_state.interior_positive()
gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_K)
path_mm = 1e3 / (gas_density * sigma)
gyro_mm = 1e3 * np.sqrt(const.m_e * T_eV * e) / (e * field_T)

# ---------- printed numbers ----------
print("HEAVY-ION LIMIT (pure numbers)")
print(f"wall drop psi_w = {wall_lim:.4f}")
print(f"ion edge energy eps = {eps_lim:.4f}")
print(f"a = {a_lim:.4f}, edge secondary density s = {s_lim:.4f}")
print(f"coefficient A = {A:.4f}")
print("THRESHOLD: ion mass (u), full solution, 1-A*sqrt(m/M)")
for mass_u in (1.0, 40.0, 200.0):
    ratio = mass_u * const.atomic_mass / const.m_e
    full = closed_critical(ratio)[1]
    print(f"  {mass_u:5.0f}  {full:.4f}  {1 - A / np.sqrt(ratio):.4f}")
print("EXAMPLE INPUTS (rough)")
print(f"T = {T_eV:.0f} eV, density = {density:.0e} m^-3, ion mass = {ion_u:.0f} u")
print(f"M/m = {mass:.0f}, sqrt(M/m) = {np.sqrt(mass):.1f}")
print(f"Debye length = {debye_mm:.3f} mm")
print("EXAMPLE AT THRESHOLD")
print(f"gamma_c = {gamma_c:.4f}, psi_w = {wall_c:.4f}, eps = {eps_c:.4f}")
print(f"s = {s_c:.4f}, primaries per ion = {1 / (1 - gamma_c):.1f}")
print(f"wall drop = {wall_c * T_eV:.1f} eV; no emission {wall_0 * T_eV:.1f} eV")
print(f"ion impact energy = {(wall_c + eps_c) * T_eV:.1f} eV; "
      f"no emission {(wall_0 + 0.5) * T_eV:.1f} eV")
print(f"width from psi = {psi_mark} to wall = {width_mm:.2f} mm")
print(f"heat, electrons = {heat_c[0]:.2f}, ions = {heat_c[1]:.2f} W/cm2")
print(f"no emission: electrons = {heat_0[0]:.2f}, ions = {heat_0[1]:.2f} W/cm2")
print(f"squared scaled wall field from Poisson run = {wall_slope2:.1e}")
print("WALL FIELD: gamma, wall drop (eV), field (kV/cm)")
for gamma in (0.0, 0.5, 0.8, 0.9, 0.95, 0.965):
    w = floating_wall(gamma, mass)
    strength = np.sqrt(2 * closed_half_field2(w, gamma)) * T_eV / debye_mm / 100
    print(f"  {gamma:.3f}  {w * T_eV:6.1f}  {strength:.2f}")
print(f"just above threshold, gamma = {above:.4f}: half squared scaled")
print(f"  wall field = {closed_half_field2(w_above, above):.4f} (impossible)")
print("EFFECTS LEFT OUT")
print(f"absorbed primaries removed: A = {cut_limit.deficit():.2f}, "
      f"gamma_c = {cut_gamma:.4f}")
print(f"  wall drop = {cut_state.wall * T_eV:.1f} eV")
print(f"secondaries at {secondary_eV:.0f} eV: A = {warm_limit.deficit():.2f}, "
      f"gamma_c = {warm_gamma:.4f}")
print(f"  wall drop = {warm_state.wall * T_eV:.1f} eV")
print(f"ion-induced yield {ion_yield}: electron yield needed = "
      f"{1 - (1 + ion_yield) * (1 - gamma_c):.4f}")
print(f"gas {pressure_mTorr:.0f} mTorr, {gas_K:.0f} K, cross-section {sigma:.0e} m^2")
print(f"  ion mean free path = {path_mm:.0f} mm")
print(f"electron gyroradius at {field_T * 1e3:.0f} mT = {gyro_mm:.2f} mm")
print("checks complete")
```

It prints:

```
HEAVY-ION LIMIT (pure numbers)
wall drop psi_w = 1.0253
ion edge energy eps = 0.5781
a = 0.0999, edge secondary density s = 0.0909
coefficient A = 8.2653
THRESHOLD: ion mass (u), full solution, 1-A*sqrt(m/M)
      1  0.8229  0.8064
     40  0.9698  0.9694
    200  0.9864  0.9863
EXAMPLE INPUTS (rough)
T = 20 eV, density = 1e+17 m^-3, ion mass = 40 u
M/m = 72916, sqrt(M/m) = 270.0
Debye length = 0.105 mm
EXAMPLE AT THRESHOLD
gamma_c = 0.9698, psi_w = 1.0125, eps = 0.5776
s = 0.0899, primaries per ion = 33.1
wall drop = 20.3 eV; no emission 93.6 eV
ion impact energy = 31.8 eV; no emission 103.6 eV
width from psi = 0.05 to wall = 1.38 mm
heat, electrons = 15.86, ions = 0.38 W/cm2
no emission: electrons = 0.45, ions = 1.15 W/cm2
squared scaled wall field from Poisson run = 9.2e-09
WALL FIELD: gamma, wall drop (eV), field (kV/cm)
  0.000    93.6  2.98
  0.500    79.7  2.70
  0.800    61.2  2.23
  0.900    47.0  1.77
  0.950    32.3  1.12
  0.965    24.1  0.59
just above threshold, gamma = 0.9708: half squared scaled
  wall field = -0.0102 (impossible)
EFFECTS LEFT OUT
absorbed primaries removed: A = 6.65, gamma_c = 0.9757
  wall drop = 18.1 eV
secondaries at 2 eV: A = 6.98, gamma_c = 0.9744
  wall drop = 15.7 eV
ion-induced yield 0.1: electron yield needed = 0.9668
gas 1 mTorr, 300 K, cross-section 1e-18 m^2
  ion mean free path = 31 mm
electron gyroradius at 20 mT = 0.53 mm
checks complete
```
